# First-Order Truncation Error, Second-Order Potentials: Poisson on Uneven Meshes: a program that tests the result

```python
"""Result under test: the three-point box scheme for (eps phi')' = -rho(phi)
has second-order nodal potentials on meshes whose pointwise truncation error
is only first order.  Device: gate at x=0, oxide, semiconductor film, and zero
field at the back surface.  Lengths in nm, potentials in V; eps is relative
permittivity; rho is charge density / eps0 in V/nm^2.
R(x) = integral of dx/eps from the gate; s = charged box width of a node;
residual = scheme applied to the reference solution; tau = residual / s."""
import numpy as np
from numpy.polynomial import chebyshev as ch
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.optimize import brentq

# rough typical parameters of an In-Ga-Zn-O thin-film transistor
T, VG = 300.0, 2.0
T_OX, T_FILM, EPS_OX, EPS_FILM = 100.0, 40.0, 3.9, 10.0
N0, MASS = 1e17, 0.34                 # donors in cm^-3, electron mass ratio
TAIL_G, TAIL_W = 1.5e20, 0.013        # tail states: cm^-3 eV^-1, eV
BARRIER, OX_MASS, BREAKDOWN = 3.0, 0.4, 10.0   # eV, mass ratio, MV/cm
VT = sc.k * T / sc.e
Q_EPS = sc.e / sc.epsilon_0 * 1e9     # V nm
K = Q_EPS * N0 * 1e-21                # donor charge / eps0, V/nm^2
TO_CM3 = 1e21 / Q_EPS                 # V/nm^2 -> elementary charges per cm^3
R_OX, LENGTH = T_OX / EPS_OX, T_OX + T_FILM


def boltzmann(x, phi, vt=VT):
    e = np.exp(phi / vt)
    return K * (1 - e), -K * e / vt


def uniform(n):
    return np.ones(n)


def alternating(n):
    return np.tile([1.0, 3.0], n // 2)


def graded(n):
    return 1 + (np.arange(n) + 0.5) / n


rng = np.random.default_rng(7)


def random_cells(n):
    return rng.uniform(0.5, 1.5, n)


def make_mesh(shape, n):
    """n cells in the oxide and n in the film; the interface is node n."""
    a, b = np.cumsum(shape(n)), np.cumsum(shape(n))
    x = np.concatenate([[0.0], T_OX * a / a[-1], T_OX + T_FILM * b / b[-1]])
    h = np.diff(x)
    in_film = np.arange(2 * n) >= n
    k = np.where(in_film, EPS_FILM, EPS_OX) / h
    half = np.where(in_film, h / 2, 0.0)
    s = half + np.append(half[1:], 0.0)      # nodes 1..2n
    return x, h, k, s


def tri_solve(k, extra, rhs):
    """Solve (A + diag(extra)) y = rhs, A = minus the flux-difference matrix."""
    ab = np.zeros((3, len(k)))
    ab[0, 1:] = -k[1:]
    ab[1] = k + np.append(k[1:], 0.0) + extra
    ab[2, :-1] = -k[1:]
    return solve_banded((1, 1), ab, rhs)


def residual(x, k, s, phi, charge):
    flux = k * np.diff(phi)
    rho, slope = charge(x[1:], phi[1:])
    return np.append(flux[1:], 0.0) - flux + s * rho, slope


def solve_device(x, k, s, charge=boltzmann):
    phi = np.zeros(len(x))
    phi[0] = VG
    for _ in range(80):
        res, slope = residual(x, k, s, phi, charge)
        step = tri_solve(k, -s * slope, res)
        phi[1:] += step
        if np.max(np.abs(step)) < 1e-11:
            return phi
    raise RuntimeError("Newton iteration did not converge")


# ---- reference: Chebyshev collocation in the film, exact line in the oxide
DEG = 48
t = -np.cos(np.pi * np.arange(DEG + 1) / DEG)
xc = T_OX + T_FILM * (t + 1) / 2
V0 = ch.chebvander(t, DEG)
eye = np.eye(DEG + 1)
D1 = np.array([ch.chebval(t, ch.chebder(c)) for c in eye]).T * 2 / T_FILM
D2 = np.array([ch.chebval(t, ch.chebder(c, 2)) for c in eye]).T * (2 / T_FILM)**2
xg, hg, kg, sg = make_mesh(uniform, 200)
coef = np.linalg.solve(V0, np.interp(xc, xg, solve_device(xg, kg, sg)))
for _ in range(12):
    rho, slope = boltzmann(xc, V0 @ coef)
    F = EPS_FILM * D2 @ coef + rho
    J = EPS_FILM * D2 + slope[:, None] * V0
    J[0] = V0[0] - R_OX * EPS_FILM * D1[0]
    F[0] = J[0] @ coef - VG
    J[-1] = D1[-1]
    F[-1] = J[-1] @ coef
    coef = coef - np.linalg.solve(J, F)
dcoef = ch.chebder(coef) * 2 / T_FILM


def film_var(x):
    return 2 * (np.maximum(x, T_OX) - T_OX) / T_FILM - 1


phi_s, phi_b = ch.chebval(-1.0, coef), ch.chebval(1.0, coef)


def exact(x):
    return np.where(x < T_OX, VG + (phi_s - VG) * x / T_OX,
                    ch.chebval(film_var(x), coef))


def field_slope(x):
    return ch.chebval(film_var(x), dcoef)


# first integral of the differential equation checks the reference
pc = exact(xc)
lhs = EPS_FILM * field_slope(xc)**2 / 2
rhs = K * (VT * (np.exp(pc / VT) - np.exp(phi_b / VT)) - (pc - phi_b))
assert np.max(np.abs(lhs - rhs)) < 1e-8 * np.max(lhs)


def R(x):
    return np.where(x < T_OX, x / EPS_OX, R_OX + (x - T_OX) / EPS_FILM)


# ---- Green's function: continuous integral and discrete inverse
for xp in (60.0, 103.0, 125.0):
    def integrand(y):
        return float(R(min(xp, y)) * boltzmann(y, exact(y))[0])
    cut = max(xp, T_OX)
    val = quad(integrand, T_OX, cut, epsabs=1e-12)[0] \
        + quad(integrand, cut, LENGTH, epsabs=1e-12)[0]
    assert abs(VG + val - exact(xp)) < 1e-8
x, h, k, s = make_mesh(random_cells, 8)
inverse = tri_solve(k, 0.0, np.eye(16))
assert np.allclose(inverse, R(np.minimum.outer(x[1:], x[1:])), rtol=1e-10)


def study(shape, n):
    x, h, k, s = make_mesh(shape, n)
    u = exact(x)
    r, slope = residual(x, k, s, u, boltzmann)
    err = solve_device(x, k, s)[1:] - u[1:]
    tau = r[n - 1:] / s[n - 1:]              # film nodes, interface first
    extra = -s * slope
    bad = s.copy()
    bad[n - 1] += h[n - 1] / 2               # oxide half-box wrongly charged
    return dict(x=x, h=h, err=err, E=np.max(np.abs(err)), tau=tau,
                tin=np.max(np.abs(tau[1:-1])), tif=abs(tau[0]),
                frozen=tri_solve(k, 0.0, r), lin=tri_solve(k, extra, r),
                nosign=np.max(tri_solve(k, extra, np.abs(r))),
                naive=np.max(tri_solve(k, extra, s * np.max(np.abs(tau)))),
                fault=np.max(np.abs(solve_device(x, k, bad)[1:] - u[1:])))


def order(coarse, fine):                     # meshes with a fourfold cell ratio
    return np.log(coarse / fine) / np.log(4.0)


sizes = [20, 40, 80, 160, 320, 640]
alt = {n: study(alternating, n) for n in sizes}
uni = {n: study(uniform, n) for n in (160, 640)}
gra = {n: study(graded, n) for n in (160, 640)}
rates = {}
for name, data, key, want in [
        ("alternating: interior truncation", alt, "tin", 1),
        ("alternating: potential", alt, "E", 2),
        ("alternating: potential, residual signs removed", alt, "nosign", 1),
        ("alternating: potential, oxide half-box charged", alt, "fault", 1),
        ("uniform: interior truncation", uni, "tin", 2),
        ("uniform: interface-node truncation", uni, "tif", 1),
        ("uniform: potential", uni, "E", 2),
        ("graded: interior truncation", gra, "tin", 2),
        ("graded: potential", gra, "E", 2)]:
    rates[name] = order(data[160][key], data[640][key])
    assert abs(rates[name] - want) < 0.15, (name, rates[name])

# leading truncation term, at the node where the truncation error is largest
d = alt[640]
j = 1 + np.argmax(np.abs(d["tau"][1:-1]))
xj = d["x"][640 + j]
third = -boltzmann(xj, exact(xj))[1] * field_slope(xj) / EPS_FILM
lead = EPS_FILM * third * (d["h"][640 + j] - d["h"][640 + j - 1]) / 3
assert abs(lead / d["tau"][j] - 1) < 0.03

# frozen charge: error is that of the trapezoidal rule, with explicit bound
d = alt[40]
xf = d["x"][40:]
rho_f = boltzmann(xf, exact(xf))[0]
trap = np.array([trapezoid(R(np.minimum(a, xf)) * rho_f, xf) for a in d["x"][1:]])
assert np.allclose(VG + trap - exact(d["x"][1:]), d["frozen"], atol=1e-10)
y = np.linspace(T_OX, LENGTH, 8001)
ry, sy = boltzmann(y, exact(y))
gy = field_slope(y)
rho1, rho2 = sy * gy, sy * gy**2 / VT - sy * ry / EPS_FILM
bound = []
for a in d["x"][1:]:
    second = R(np.minimum(a, y)) * rho2 + np.where(y < a, 2 * rho1 / EPS_FILM, 0)
    bound.append(np.max(d["h"][40:])**2 / 8 * trapezoid(np.abs(second), y))
bound = np.array(bound)
assert np.all(np.abs(d["frozen"]) <= bound)
for n in sizes:
    assert alt[n]["E"] <= 2 * np.max(np.abs(alt[n]["frozen"]))
    assert alt[n]["E"] <= alt[n]["naive"]
d = alt[160]
assert np.max(np.abs(d["lin"] - d["err"])) < 0.02 * d["E"]

# price of unevenness: mean(h^3)/mean(h)^3
ratio_alt = alt[640]["E"] / uni[640]["E"]
w = alternating(2)
pred_alt = np.mean(w**3) / np.mean(w)**3
assert abs(ratio_alt / pred_alt - 1) < 0.03
rand = {n: np.mean([study(random_cells, n)["E"] for _ in range(40)])
        for n in (160, 640)}
ratio_rand = rand[640] / uni[640]["E"]
pred_rand = quad(lambda z: z**3, 0.5, 1.5)[0]
assert abs(ratio_rand / pred_rand - 1) < 0.10    # sampling scatter
rates["random (mean of 40): potential"] = order(rand[160], rand[640])
assert abs(rates["random (mean of 40): potential"] - 2) < 0.15

# cells needed for a 1 microvolt error, extrapolated from 160 cells
target = 1e-6
need1 = int(np.ceil(160 * alt[160]["E"] / target))
need2 = 2 * int(np.ceil(80 * np.sqrt(alt[160]["E"] / target)))
reached = study(alternating, need2)["E"]
assert abs(reached / target - 1) < 0.15

# ---- neglected effects, as shifts of the interface potential
m = MASS * sc.m_e
lam = sc.h / np.sqrt(2 * np.pi * m * sc.k * T)
NC = 2 / lam**3 * 1e-6
sq = np.linspace(0, 9, 900)


def fermi_band(eta):
    f = 1 / (1 + np.exp(np.minimum(sq**2 - eta, 700)))
    return NC * 4 / np.sqrt(np.pi) * trapezoid(sq**2 * f, sq)


en = np.linspace(-0.4, 0, 4001)


def tail(eta):
    return trapezoid(TAIL_G * np.exp(en / TAIL_W) / (1 + np.exp(en / VT - eta)), en)


eta_b = np.log(N0 / NC)
eta_f = brentq(lambda e: fermi_band(e) - N0, -12, 5)


def tabulated(density):
    grid = np.linspace(-0.1, 0.4, 251)
    spl = CubicSpline(grid, np.log([density(p) for p in grid]))
    zero = np.exp(spl(0.0))

    def charge(x, phi):
        p = np.clip(phi, -0.1, 0.4)
        dens = np.exp(spl(p))
        return K * (zero - dens) / N0, -K * dens * spl(p, 1) / N0
    return charge


def dead_layer(x, phi):
    dist = np.maximum(x - T_OX, 0) * 1e-9
    keep = 1 - np.exp(-2 * m * sc.k * T * dist**2 / sc.hbar**2)
    e = np.exp(phi / VT) * keep
    return K * (1 - e), -K * e / VT


xe, he, ke, se = make_mesh(uniform, 640)
base = solve_device(xe, ke, se)[640]
effects = {
    "Fermi statistics": tabulated(lambda p: fermi_band(eta_f + p / VT)),
    "tail-state charge, donors raised to keep the flat-band free-electron density": tabulated(
        lambda p: N0 * np.exp(p / VT) + tail(eta_b + p / VT)),
    "quantum dead layer": dead_layer,
    "operation at 350 K": lambda x, p: boltzmann(x, p, sc.k * 350 / sc.e)}
shifts = {a: solve_device(xe, ke, se, c)[640] - base for a, c in effects.items()}
v_ox = VG - phi_s
f_ox = v_ox / T_OX * 10
kappa = quad(lambda z: np.sqrt(2 * OX_MASS * sc.m_e * sc.e
             * (BARRIER - v_ox * z / T_OX)) / sc.hbar, 0, T_OX)[0] * 1e-9
log_tunnel = -2 * kappa / np.log(10)

print(f"Inputs: T = {T:.0f} K, gate above flat band = {VG:.1f} V, VT = {VT*1e3:.3f} mV")
print(f"Oxide {T_OX:.0f} nm, eps {EPS_OX}; film {T_FILM:.0f} nm, eps {EPS_FILM:.0f}; donors {N0:.1e} cm^-3")
print(f"Mass ratio {MASS}; tail {TAIL_G:.1e} cm^-3 eV^-1, width {TAIL_W*1e3:.0f} meV")
print(f"Reference potential: interface {phi_s*1e3:.4f} mV, back {phi_b*1e3:.4f} mV")
print(f"Electron density at interface = {N0*np.exp(phi_s/VT):.3e} cm^-3")
print(f"Net sheet density = {v_ox/R_OX/Q_EPS*1e14:.3e} cm^-2")
print(f"R of oxide = {R_OX:.3f} nm, R of whole stack = {float(R(LENGTH)):.3f} nm")
print("Alternating 1:3 mesh: film cells | largest cell nm | max interior false charge cm^-3 | max potential error mV")
for n in sizes:
    a = alt[n]
    print(f"  {n:4d} | {np.max(a['h'][n:]):.4f} | {a['tin']*TO_CM3:.3e} | {a['E']*1e3:.6f}")
print("False charge at first 4 interior film nodes, 40 cells (cm^-3): "
      + ", ".join(f"{v*TO_CM3:+.2e}" for v in alt[40]["tau"][1:5]))
print("Observed orders, 160 to 640 film cells:")
for name, v in rates.items():
    print(f"  {name}: {v:.3f}")
print(f"40 cells, frozen charge: max error {np.max(np.abs(alt[40]['frozen']))*1e3:.4f} mV, max bound {np.max(bound)*1e3:.4f} mV")
for n in (40, 640):
    a = alt[n]
    print(f"{n} cells: actual error {a['E']*1e3:.6f} mV, signs removed {a['nosign']*1e3:.5f} mV, max-norm estimate {a['naive']*1e3:.5f} mV")
print(f"640 cells, oxide half-box charged: error {alt[640]['fault']*1e3:.5f} mV")
print(f"Error ratio alternating/uniform = {ratio_alt:.4f}, predicted {pred_alt:.4f}")
print(f"Error ratio random/uniform = {ratio_rand:.4f}, predicted {pred_rand:.4f}")
print(f"Film cells for {target*1e6:.0f} uV: first-order guess {need1}, second-order guess {need2}")
print(f"Error reached with {need2} cells = {reached*1e6:.4f} uV")
print("Neglected effects, shift of interface potential:")
for name, v in shifts.items():
    print(f"  {name}: {v*1e3:+.3f} mV")
print(f"Band density of states = {NC:.3e} cm^-3; dead-layer width = {lam*1e9/4:.3f} nm")
print(f"Oxide field = {f_ox:.4f} MV/cm; rough breakdown field = {BREAKDOWN:.0f} MV/cm")
print(f"Oxide tunnelling: barrier {BARRIER:.0f} eV, mass ratio {OX_MASS}, log10 probability = {log_tunnel:.0f}")
print("PASS")
```

It prints:

```
Inputs: T = 300 K, gate above flat band = 2.0 V, VT = 25.852 mV
Oxide 100 nm, eps 3.9; film 40 nm, eps 10; donors 1.0e+17 cm^-3
Mass ratio 0.34; tail 1.5e+20 cm^-3 eV^-1, width 13 meV
Reference potential: interface 57.8612 mV, back 2.7714 mV
Electron density at interface = 9.376e+17 cm^-3
Net sheet density = 4.186e+11 cm^-2
R of oxide = 25.641 nm, R of whole stack = 29.641 nm
Alternating 1:3 mesh: film cells | largest cell nm | max interior false charge cm^-3 | max potential error mV
    20 | 3.0000 | 8.357e+16 | 1.140303
    40 | 1.5000 | 6.002e+16 | 0.375027
    80 | 0.7500 | 3.673e+16 | 0.105747
   160 | 0.3750 | 2.045e+16 | 0.027804
   320 | 0.1875 | 1.081e+16 | 0.007106
   640 | 0.0938 | 5.561e+15 | 0.001794
False charge at first 4 interior film nodes, 40 cells (cm^-3): -6.00e+16, +4.66e+16, -2.84e+16, +2.33e+16
Observed orders, 160 to 640 film cells:
  alternating: interior truncation: 0.939
  alternating: potential: 1.977
  alternating: potential, residual signs removed: 0.989
  alternating: potential, oxide half-box charged: 0.945
  uniform: interior truncation: 1.913
  uniform: interface-node truncation: 0.984
  uniform: potential: 1.999
  graded: interior truncation: 1.944
  graded: potential: 2.000
  random (mean of 40): potential: 1.995
40 cells, frozen charge: max error 16.3423 mV, max bound 35.8480 mV
40 cells: actual error 0.375027 mV, signs removed 1.35508 mV, max-norm estimate 12.42590 mV
640 cells: actual error 0.001794 mV, signs removed 0.09287 mV, max-norm estimate 1.15147 mV
640 cells, oxide half-box charged: error 0.84718 mV
Error ratio alternating/uniform = 1.7336, predicted 1.7500
Error ratio random/uniform = 1.2504, predicted 1.2500
Film cells for 1 uV: first-order guess 4449, second-order guess 844
Error reached with 844 cells = 1.0343 uV
Neglected effects, shift of interface potential:
  Fermi statistics: +0.742 mV
  tail-state charge, donors raised to keep the flat-band free-electron density: -8.197 mV
  quantum dead layer: +13.854 mV
  operation at 350 K: +6.165 mV
Band density of states = 4.975e+18 cm^-3; dead-layer width = 1.845 nm
Oxide field = 0.1942 MV/cm; rough breakdown field = 10 MV/cm
Oxide tunnelling: barrier 3 eV, mass ratio 0.4, log10 probability = -397
PASS
```
